# Finding the junction depth of a Gaussian implant: a program that tests the result

```python
"""Junction depth of a Gaussian implant in an oppositely doped wafer.

Result under test:
    x_j = R + s*sqrt(2*ln(N_p/N_B)),  N_p = Q/(sqrt(2*pi)*s)
Q: dose, R: range, s: straggle, N_B: background, N_p: peak concentration.
The shallower crossing is a real junction only if its depth is positive.
Internal units: nm, nm^-2, nm^-3, V and eV.
Material values are rough values for InP; process values are illustrations.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import erf, erfc

PER_CM2 = 1e-14   # one cm^-2 expressed in nm^-2
PER_CM3 = 1e-21   # one cm^-3 expressed in nm^-3

dose = 1e15 * PER_CM2
ion_range = 100.0
straggle = 30.0
background = 1e17 * PER_CM3

diffusion_length = 10.0       # sqrt(2 D t)
tail_length = 15.0            # exponential channelling tail
active_fraction = 0.5
active_cap = 2e19 * PER_CM3
permittivity = 12.5
mass_ratio = 0.08
built_in = 1.3
temperature = 300.0


def peak_formula(Q, s):
    return Q / (np.sqrt(2*np.pi) * s)


def junction_formula(Q, R, s, NB):
    return R + s*np.sqrt(2*np.log(peak_formula(Q, s)/NB))


def numerical_profile(Q, R, s):
    """Gaussian normalized by quadrature, without the peak formula."""
    def shape(x):
        return np.exp(-0.5*((x-R)/s)**2)
    area = quad(shape, R-12*s, R+12*s, points=[R], epsabs=1e-11)[0]
    return lambda x: Q*shape(x)/area


def numerical_crossings(Q, R, s, NB, start):
    profile = numerical_profile(Q, R, s)
    grid = np.linspace(start, R+10*s, 2001)
    net = profile(grid)-NB
    places = np.where(net[:-1]*net[1:] < 0)[0]
    return [brentq(lambda x: profile(x)-NB, grid[i], grid[i+1],
                   xtol=1e-11) for i in places]


# Main result, number of junctions, and surface truncation.
peak = peak_formula(dose, straggle)
log_ratio = np.log(peak/background)
junction = junction_formula(dose, ion_range, straggle, background)
distance = junction-ion_range
shallow_root = ion_range-distance
profile = numerical_profile(dose, ion_range, straggle)
surface = profile(0.0)
wafer_roots = numerical_crossings(dose, ion_range, straggle, background, 0.0)
line_roots = numerical_crossings(dose, ion_range, straggle, background, -100.0)
assert abs(profile(ion_range)/peak-1) < 1e-9
assert len(wafer_roots) == 1 and len(line_roots) == 2
assert abs(wafer_roots[0]-junction) < 1e-6
assert abs(line_roots[0]-shallow_root) < 1e-6
assert abs(junction-214.0) < 0.5
assert shallow_root < 0 and surface > background

deeper_range = 150.0
two_roots = numerical_crossings(dose, deeper_range, straggle, background, 0.0)
assert len(two_roots) == 2
assert deeper_range > distance > ion_range

lost_fraction = 0.5*erfc(ion_range/(np.sqrt(2)*straggle))
lost_numeric = quad(profile, ion_range-12*straggle, 0.0)[0]/dose
assert abs(lost_fraction/lost_numeric-1) < 1e-7
retained_shift = junction_formula(dose/(1-lost_fraction), ion_range,
                                  straggle, background)-junction

# Sensitivities, tested on the numerically normalized profile.
def deep_numeric(Q, R, s):
    return numerical_crossings(Q, R, s, background, 0.0)[-1]


dose_slope = straggle**2/distance
straggle_slope = distance/straggle-straggle/distance
step = 1e-3
fd_dose = (deep_numeric(dose*np.exp(step), ion_range, straggle)
           - deep_numeric(dose*np.exp(-step), ion_range, straggle))/(2*step)
fd_range = (deep_numeric(dose, ion_range+step, straggle)
            - deep_numeric(dose, ion_range-step, straggle))/(2*step)
fd_straggle = (deep_numeric(dose, ion_range, straggle+step)
               - deep_numeric(dose, ion_range, straggle-step))/(2*step)
assert abs(fd_dose-dose_slope) < 1e-4
assert abs(fd_range-1) < 1e-4
assert abs(fd_straggle-straggle_slope) < 1e-4
double_shift = junction_formula(2*dose, ion_range, straggle,
                                background)-junction

# Diffusion, tested by explicit time stepping with a reflecting surface.
diffused_straggle = np.hypot(straggle, diffusion_length)
diffused_junction = junction_formula(dose, ion_range, diffused_straggle,
                                     background)
spacing = 0.5
cells = (np.arange(1000)+0.5)*spacing
density = profile(cells)
initial_dose = density.sum()*spacing
mesh_ratio = 1/6
steps = round((diffusion_length**2/2)/(mesh_ratio*spacing**2))
for _ in range(steps):
    flux = mesh_ratio*np.diff(density)
    density[:-1] += flux
    density[1:] -= flux
assert abs(density.sum()*spacing/initial_dose-1) < 1e-10
last = np.where(density > background)[0][-1]
weight = np.log(density[last]/background)/np.log(density[last]/density[last+1])
stepped_junction = cells[last]+weight*spacing
assert abs(stepped_junction-diffused_junction) < 0.01

# Channelling tail with continuous value and slope, at the same total dose.
join = ion_range+straggle**2/tail_length
join_height = np.exp(-straggle**2/(2*tail_length**2))
gaussian_area = straggle*np.sqrt(np.pi/2)*(
    1+erf(straggle/(np.sqrt(2)*tail_length)))
tail_area = tail_length*join_height
tail_peak = dose/(gaussian_area+tail_area)
tail_fraction = tail_area/(gaussian_area+tail_area)
tail_junction = (ion_range+tail_length*np.log(tail_peak/background)
                 + straggle**2/(2*tail_length))


def tailed_shape(x):
    if x < join:
        return np.exp(-0.5*((x-ion_range)/straggle)**2)
    edge = np.exp(-0.5*((join-ion_range)/straggle)**2)
    return edge*np.exp(-(x-join)/tail_length)


body_numeric = quad(tailed_shape, ion_range-12*straggle, join,
                    points=[ion_range])[0]
tail_numeric = quad(tailed_shape, join, join+40*tail_length)[0]
tail_root = brentq(lambda x: dose*tailed_shape(x)/(body_numeric+tail_numeric)
                   - background, ion_range, 600.0)
assert tail_junction > join
assert abs(tail_root-tail_junction) < 1e-5
assert abs(tail_numeric/(body_numeric+tail_numeric)-tail_fraction) < 1e-7
slope_step = 1e-4
left_slope = (tailed_shape(join-slope_step)
              - tailed_shape(join-2*slope_step))/slope_step
right_slope = (tailed_shape(join+2*slope_step)
               - tailed_shape(join+slope_step))/slope_step
assert abs(left_slope/right_slope-1) < 1e-4

# Incomplete activation and an upper limit on active concentration.
partial_junction = junction_formula(active_fraction*dose, ion_range,
                                    straggle, background)
partial_root = brentq(lambda x: active_fraction*profile(x)-background,
                      ion_range, 400.0)
assert abs(partial_root-partial_junction) < 1e-6
cap_half_width = straggle*np.sqrt(2*np.log(peak/active_cap))
assert cap_half_width < ion_range
active_dose = (2*cap_half_width*active_cap
               + dose*erfc(cap_half_width/(np.sqrt(2)*straggle))
               - dose*lost_fraction)
active_numeric = quad(lambda x: min(profile(x), active_cap), 0.0, 500.0,
                      points=[ion_range-cap_half_width,
                              ion_range+cap_half_width], limit=200)[0]
capped_root = brentq(lambda x: min(profile(x), active_cap)-background,
                     ion_range, 400.0)
assert abs(active_numeric/active_dose-1) < 1e-6
assert abs(capped_root-junction) < 1e-6

shifts = {"diffusion": diffused_junction-junction,
          "channelling": tail_junction-junction,
          "half activation": partial_junction-junction}
largest = max(shifts, key=lambda name: abs(shifts[name]))
assert largest == "channelling"

# Depletion edges from neutrality and the first moment of the charge.
field_factor = const.e/(const.epsilon_0*permittivity)*1e9   # V nm


def gaussian(x):
    return peak*np.exp(-0.5*((x-ion_range)/straggle)**2)


def implanted_between(a, b):
    scale = np.sqrt(2)*straggle
    return 0.5*dose*(erfc((a-ion_range)/scale)-erfc((b-ion_range)/scale))


def p_edge_for(n_edge):
    return brentq(lambda x: implanted_between(n_edge, x)
                  - background*(x-n_edge), junction, 1000.0)


def voltage_for(n_edge):
    p_edge = p_edge_for(n_edge)
    implant_moment = (ion_range*implanted_between(n_edge, p_edge)
                      - straggle**2*(gaussian(p_edge)-gaussian(n_edge)))
    return field_factor*(background*(p_edge**2-n_edge**2)/2-implant_moment)


n_edge = brentq(lambda x: voltage_for(x)-built_in, 180.0, junction-0.5)
p_edge = p_edge_for(n_edge)
peak_field = field_factor*(implanted_between(n_edge, junction)
                           - background*(junction-n_edge))
depth = np.linspace(n_edge, p_edge, 40001)
field = field_factor*cumulative_trapezoid(profile(depth)-background,
                                          depth, initial=0)
assert abs(np.trapezoid(field, depth) - built_in) < 1e-5 if hasattr(
    np, "trapezoid") else abs(np.trapz(field, depth)-built_in) < 1e-5
assert abs(field[-1])/peak_field < 1e-5
assert abs(field.max()/peak_field-1) < 1e-5
assert gaussian(n_edge) < active_cap

# Fermi energy at the activation cap, tested by filling plane waves in a box.
energy_factor = const.hbar**2/(2*mass_ratio*const.m_e*const.e)*1e18  # eV nm^2
fermi_energy = energy_factor*(3*np.pi**2*active_cap)**(2/3)
box = 100.0
orbitals = round(active_cap*box**3/2)
integers = np.arange(-18, 19)
nx, ny, nz = np.meshgrid(integers, integers, integers, indexing="ij")
levels = np.sort((nx**2+ny**2+nz**2).ravel())
box_energy = energy_factor*(2*np.pi/box)**2*levels[orbitals-1]
assert levels[orbitals-1] < integers[-1]**2
assert abs(box_energy/fermi_energy-1) < 0.02
thermal_energy = const.k*temperature/const.e

print(f"Dose: {dose/PER_CM2:.2e} cm^-2")
print(f"Range: {ion_range:.1f} nm")
print(f"Straggle: {straggle:.1f} nm")
print(f"Background: {background/PER_CM3:.2e} cm^-3")
print(f"Peak concentration: {peak/PER_CM3:.4e} cm^-3")
print(f"Peak/background: {peak/background:.1f} (no unit)")
print(f"ln(peak/background): {log_ratio:.4f} (no unit)")
print(f"Distance from range to junction: {distance:.2f} nm")
print(f"Distance in straggles: {distance/straggle:.4f} (no unit)")
print(f"Junction depth: {junction:.2f} nm")
print(f"Junction depth, converted: {10*junction:.1f} angstrom")
print(f"Junction by quadrature and root search: {wafer_roots[0]:.2f} nm")
print(f"Shallower root: {shallow_root:.2f} nm")
print(f"Surface implant concentration: {surface/PER_CM3:.3e} cm^-3")
print(f"Junctions inside wafer: {len(wafer_roots)} (count)")
print(f"Range needed for two junctions: above {distance:.2f} nm")
print(f"Test range with two junctions: {deeper_range:.1f} nm")
print(f"Its junctions: {two_roots[0]:.2f} and {two_roots[1]:.2f} nm")
print(f"Gaussian fraction above surface: {lost_fraction:.3e} (no unit)")
print(f"Shift if retained dose is Q: {retained_shift:.4f} nm")
print(f"dx_j/dlnQ: {dose_slope:.3f} nm")
print(f"dx_j/ds: {straggle_slope:.3f} nm per nm")
print(f"Shift on doubling dose: {double_shift:+.2f} nm")
print(f"Diffusion length sqrt(2Dt): {diffusion_length:.1f} nm")
print(f"Straggle after diffusion: {diffused_straggle:.2f} nm")
print(f"Junction after diffusion: {diffused_junction:.2f} nm")
print(f"Junction by time stepping: {stepped_junction:.2f} nm")
print(f"Diffusion shift: {shifts['diffusion']:+.2f} nm")
print(f"Channelling tail decay length: {tail_length:.1f} nm")
print(f"Tail starts at: {join:.1f} nm")
print(f"Dose fraction in tail: {100*tail_fraction:.2f} percent")
print(f"Peak with tail: {tail_peak/PER_CM3:.4e} cm^-3")
print(f"Junction with tail: {tail_junction:.2f} nm")
print(f"Channelling shift: {shifts['channelling']:+.2f} nm")
print(f"Uniform active fraction: {active_fraction:.2f} (no unit)")
print(f"Junction at that activation: {partial_junction:.2f} nm")
print(f"Activation shift: {shifts['half activation']:+.2f} nm")
print(f"Largest of the three shifts: {largest}")
print(f"Active concentration cap: {active_cap/PER_CM3:.2e} cm^-3")
print(f"Half-width of capped region: {cap_half_width:.2f} nm")
print(f"Active dose under cap: {active_dose/PER_CM2:.3e} cm^-2")
print(f"Junction under cap: {capped_root:.2f} nm")
print(f"InP relative permittivity, rough: {permittivity:.1f} (no unit)")
print(f"InP built-in potential, rough: {built_in:.2f} V")
print(f"Depletion edge on n side: {n_edge:.1f} nm")
print(f"Depletion edge on p side: {p_edge:.1f} nm")
print(f"Depletion width: {p_edge-n_edge:.1f} nm")
print(f"Donors at n-side edge: {gaussian(n_edge)/PER_CM3:.2e} cm^-3")
print(f"Peak field at zero bias: {10*peak_field:.3f} MV/cm")
print(f"InP electron mass, rough: {mass_ratio:.3f} electron masses")
print(f"Parabolic Fermi energy at cap: {fermi_energy:.3f} eV")
print(f"Fermi energy from filled box: {box_energy:.3f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal_energy:.4f} eV")
print("all assertions hold")
```

It prints:

```
Dose: 1.00e+15 cm^-2
Range: 100.0 nm
Straggle: 30.0 nm
Background: 1.00e+17 cm^-3
Peak concentration: 1.3298e+20 cm^-3
Peak/background: 1329.8 (no unit)
ln(peak/background): 7.1928 (no unit)
Distance from range to junction: 113.78 nm
Distance in straggles: 3.7928 (no unit)
Junction depth: 213.78 nm
Junction depth, converted: 2137.8 angstrom
Junction by quadrature and root search: 213.78 nm
Shallower root: -13.78 nm
Surface implant concentration: 5.141e+17 cm^-3
Junctions inside wafer: 1 (count)
Range needed for two junctions: above 113.78 nm
Test range with two junctions: 150.0 nm
Its junctions: 36.22 and 263.78 nm
Gaussian fraction above surface: 4.291e-04 (no unit)
Shift if retained dose is Q: 0.0034 nm
dx_j/dlnQ: 7.910 nm
dx_j/ds: 3.529 nm per nm
Shift on doubling dose: +5.36 nm
Diffusion length sqrt(2Dt): 10.0 nm
Straggle after diffusion: 31.62 nm
Junction after diffusion: 219.50 nm
Junction by time stepping: 219.50 nm
Diffusion shift: +5.71 nm
Channelling tail decay length: 15.0 nm
Tail starts at: 160.0 nm
Dose fraction in tail: 2.69 percent
Peak with tail: 1.3242e+20 cm^-3
Junction with tail: 237.83 nm
Channelling shift: +24.04 nm
Uniform active fraction: 0.50 (no unit)
Junction at that activation: 208.16 nm
Activation shift: -5.62 nm
Largest of the three shifts: channelling
Active concentration cap: 2.00e+19 cm^-3
Half-width of capped region: 58.40 nm
Active dose under cap: 2.847e+14 cm^-2
Junction under cap: 213.78 nm
InP relative permittivity, rough: 12.5 (no unit)
InP built-in potential, rough: 1.30 V
Depletion edge on n side: 189.5 nm
Depletion edge on p side: 332.3 nm
Depletion width: 142.8 nm
Donors at n-side edge: 1.56e+18 cm^-3
Peak field at zero bias: 0.161 MV/cm
InP electron mass, rough: 0.080 electron masses
Parabolic Fermi energy at cap: 0.336 eV
Fermi energy from filled box: 0.337 eV
Temperature: 300 K
Thermal energy: 0.0259 eV
all assertions hold
```
